# First out-of-phase specular angle for electrons on stepped GaAs(001): a numerical check

```python
"""
Result under test: specular electron waves from two terraces of height
difference d first cancel at the vacuum glancing angle
    theta_0 = arcsin(lambda / (4 d)),
lambda = 2 pi / k,  k^2 = 2 T + T^2 / c^2   (atomic units).
T: kinetic energy, c: speed of light, k: vacuum wave number,
phi = 2 k d sin(theta): phase between terraces, f: upper-level coverage.
Example: T = 15 keV, d = 0.283 nm (GaAs(001) bilayer step).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
C_AU = 1.0 / const.fine_structure

energy_ev = 15000.0
step_nm = 0.283
T = energy_ev / HARTREE_EV
d = step_nm / BOHR_NM


def wave_number(kinetic):
    return np.sqrt(2 * kinetic + kinetic**2 / C_AU**2)


k = wave_number(T)
wavelength = 2 * np.pi / k
wavelength_nm = wavelength * BOHR_NM
theta0 = np.arcsin(wavelength / (4 * d))
theta_in_phase = np.arcsin(wavelength / (2 * d))
theta_second = np.arcsin(3 * wavelength / (4 * d))
wavelength_nonrel = 2 * np.pi / np.sqrt(2 * T)
theta_nonrel = np.arcsin(wavelength_nonrel / (4 * d))

# Momentum: the work done in accelerating from rest must equal T.
work = quad(lambda p: p / np.sqrt(1 + (p / C_AU)**2), 0, k)[0]
assert abs(work / T - 1) < 1e-9

# Path difference: ray lengths by the image construction, far source/detector.
far = 1e6  # nm
def ray_length(height, angle):
    return np.hypot(2 * far * np.cos(angle),
                    2 * (far * np.sin(angle) - height))

path_difference = ray_length(0, theta0) - ray_length(step_nm, theta0)
assert abs(path_difference / (2 * step_nm * np.sin(theta0)) - 1) < 1e-4
assert abs(path_difference / (wavelength_nm / 2) - 1) < 1e-4

# Two-level intensity: explicit sum over scatterers with full wave vectors.
rng = np.random.default_rng(1)
count = 4000
for coverage in (0.25, 0.5):
    heights = np.zeros(count)
    heights[:int(coverage * count)] = d
    points = np.column_stack([rng.uniform(0, 1e4, count),
                              rng.uniform(0, 1e4, count), heights])
    for angle in (np.radians(0.3), theta0, np.radians(0.8)):
        k_in = k * np.array([np.cos(angle), 0, -np.sin(angle)])
        k_out = k * np.array([np.cos(angle), 0, np.sin(angle)])
        summed = abs(np.mean(np.exp(-1j * points @ (k_out - k_in))))**2
        phi = 2 * k * d * np.sin(angle)
        formula = 1 - 4 * coverage * (1 - coverage) * np.sin(phi / 2)**2
        assert abs(summed - formula) < 1e-9

# Layered absorbing crystal: reflection amplitude at one fixed vacuum plane.
LAYERS, SLICES = 80, 16
gamma = 1 + T / C_AU**2


def reflection(angle, layers, inner_ev, absorb_ev):
    kz = k * np.sin(angle)
    mean_v = (inner_ev + 1j * absorb_ev) / HARTREE_EV
    position = (np.arange(SLICES) + 0.5) / SLICES
    one_layer = mean_v * (1 + 0.4 * np.cos(2 * np.pi * position))
    vacuum = np.zeros((LAYERS + 3 - layers) * SLICES)
    profile = np.concatenate([np.tile(one_layer, layers), vacuum])
    h = d / SLICES
    q = np.sqrt(kz**2 + 2 * gamma * mean_v)
    psi, slope = 1.0 + 0j, -1j * q
    for v in profile:
        q = np.sqrt(kz**2 + 2 * gamma * v + 0j)
        cosine, sine = np.cos(q * h), np.sin(q * h)
        psi, slope = (psi * cosine + slope * sine / q,
                      slope * cosine - psi * q * sine)
    return (1j * kz * psi + slope) / (1j * kz * psi - slope)


def half_layer_intensity(angle, inner_ev, absorb_ev):
    lower = reflection(angle, LAYERS, inner_ev, absorb_ev)
    upper = reflection(angle, LAYERS + 1, inner_ev, absorb_ev)
    return abs((lower + upper) / 2)**2 / abs(lower)**2


wave_minima = []
scan = np.radians(np.arange(0.05, 0.951, 0.01))
for inner_ev, absorb_ev in ((14.0, 1.5), (5.0, 1.0)):
    scanned = half_layer_intensity(scan, inner_ev, absorb_ev)
    # no earlier minimum: intensity falls steadily up to theta_0
    assert np.all(np.diff(scanned[scan < theta0]) < 0)
    found = minimize_scalar(half_layer_intensity, args=(inner_ev, absorb_ev),
                            bounds=np.radians([0.3, 0.8]), method="bounded",
                            options={"xatol": 1e-8})
    assert abs(found.x / theta0 - 1) < 1e-4
    assert found.fun < 1e-6
    wave_minima.append(found.x)

assert abs(np.degrees(theta0) - 0.50) < 0.005

# Estimates for neglected effects; parameters are rough typical values.
# The terrace-width estimate covers shadowing only. It leaves out the phase
# change from edge diffraction, which can shift the minimum far more: for
# 500 nm terraces, by roughly ten times the shift found here.
inner_ev = 14.0
k_inside = wave_number(T + inner_ev / HARTREE_EV)
kz_inside = np.sqrt(k_inside**2 - (k * np.cos(theta0))**2)
theta_inside = np.arcsin(kz_inside / k_inside)

edge_zone_nm = 2 * step_nm / np.tan(theta0)
diffraction_length_nm = wavelength_nm / np.sin(theta0)**2


def shadowed_intensity(angle, terrace_nm):
    # half coverage; hidden edge zones of the lower terrace are dropped
    visible = 1 - 2 * step_nm / (terrace_nm * np.tan(angle))
    phi = 2 * k * d * np.sin(angle)
    return abs(1 + visible * np.exp(-1j * phi))**2 / 4


shadow_results = []
for terrace_nm in (500.0, 100.0):
    best = minimize_scalar(shadowed_intensity, args=(terrace_nm,),
                           bounds=np.radians([0.4, 0.8]), method="bounded",
                           options={"xatol": 1e-9})
    fresnel_nm = np.sqrt(wavelength_nm * terrace_nm)
    shadow_results.append((terrace_nm, best.x, best.fun, fresnel_nm))

divergence = 1e-4  # rad, rms
def blurred(x):
    phi = 2 * k * d * np.sin(theta0 + divergence * x)
    return np.cos(phi / 2)**2 * np.exp(-x**2 / 2) / np.sqrt(2 * np.pi)

residual = quad(blurred, -8, 8)[0]
assert abs(residual / (np.pi * divergence / (2 * theta0))**2 - 1) < 0.01
coherence_nm = wavelength_nm / (2 * np.pi * divergence * np.sin(theta0))

expansion, growth_k, room_k = 6e-6, 850.0, 300.0
d_hot = d * (1 + expansion * (growth_k - room_k))
theta_hot = np.arcsin(wavelength / (4 * d_hot))

extra_phase = 0.3  # rad, added to phi by unlike terraces
theta_unlike = np.arcsin((np.pi - extra_phase) / (2 * k * d))

field_t, flight_m = 5e-5, 0.3
momentum_si = const.hbar * k / (BOHR_NM * 1e-9)
bend = flight_m * const.e * field_t / momentum_si
assert bend > theta0

deg = np.degrees
print(f"Kinetic energy: {energy_ev:.0f} eV")
print(f"Step height: {step_nm:.3f} nm")
print(f"Kinetic energy T: {T:.3f} hartree")
print(f"Speed of light c: {C_AU:.3f} a.u.")
print(f"Relativistic factor 1+T/(2c^2): {1 + T / (2 * C_AU**2):.6f}")
print(f"Wave number k: {k:.4f} a.u.")
print(f"Wave number k: {k / BOHR_NM:.3f} 1/nm")
print(f"Relativistic wavelength: {wavelength_nm:.6f} nm")
print(f"Relativistic wavelength: {10 * wavelength_nm:.5f} angstrom")
print(f"Nonrelativistic wavelength: {wavelength_nonrel * BOHR_NM:.6f} nm")
print(f"sin(theta_0): {np.sin(theta0):.7f}")
print(f"First out-of-phase angle: {deg(theta0):.4f} deg")
print(f"First out-of-phase angle: {1000 * theta0:.3f} mrad")
print(f"Same, nonrelativistic wavelength: {deg(theta_nonrel):.4f} deg")
print(f"First in-phase angle above zero: {deg(theta_in_phase):.4f} deg")
print(f"Second out-of-phase angle: {deg(theta_second):.4f} deg")
print(f"Wave-equation minimum, 14 eV inner: {deg(wave_minima[0]):.4f} deg")
print(f"Wave-equation minimum, 5 eV inner: {deg(wave_minima[1]):.4f} deg")
print(f"Rough inner potential: {inner_ev:.0f} eV")
print(f"Glancing angle inside crystal: {deg(theta_inside):.3f} deg")
print(f"Phase if inside angle were used: {2*kz_inside*d/np.pi:.3f} pi")
print(f"Edge zone 2d/tan(theta_0): {edge_zone_nm:.1f} nm")
print(f"Length lambda/sin^2(theta_0): {diffraction_length_nm:.1f} nm")
for terrace_nm, angle, left, fresnel_nm in shadow_results:
    print(f"Terrace {terrace_nm:.0f} nm, crude minimum: {deg(angle):.4f} deg")
    print(f"  intensity left there (flat = 1): {left:.4f}")
    print(f"  Fresnel width: {fresnel_nm:.2f} nm")
print(f"Rough rms beam divergence: {1000 * divergence:.2f} mrad")
print(f"Intensity left by divergence (flat = 1): {residual:.2e}")
print(f"Coherence length along surface: {coherence_nm:.0f} nm")
print(f"Rough thermal expansion coefficient: {expansion:.1e} 1/K")
print(f"Room and growth temperature: {room_k:.0f}, {growth_k:.0f} K")
print(f"Out-of-phase angle at growth temperature: {deg(theta_hot):.4f} deg")
print(f"Assumed extra phase, unlike terraces: {extra_phase:.1f} rad")
print(f"Out-of-phase angle with extra phase: {deg(theta_unlike):.4f} deg")
print(f"Rough Earth field: {field_t * 1e6:.0f} microtesla")
print(f"Gun-to-sample flight path: {flight_m:.1f} m")
print(f"Bend of beam, field across path: {deg(bend):.2f} deg")
print("OK")
```

It prints:

```
Kinetic energy: 15000 eV
Step height: 0.283 nm
Kinetic energy T: 551.240 hartree
Speed of light c: 137.036 a.u.
Relativistic factor 1+T/(2c^2): 1.014677
Wave number k: 33.4464 a.u.
Wave number k: 632.045 1/nm
Relativistic wavelength: 0.009941 nm
Relativistic wavelength: 0.09941 angstrom
Nonrelativistic wavelength: 0.010014 nm
sin(theta_0): 0.0087818
First out-of-phase angle: 0.5032 deg
First out-of-phase angle: 8.782 mrad
Same, nonrelativistic wavelength: 0.5068 deg
First in-phase angle above zero: 1.0064 deg
Second out-of-phase angle: 1.5097 deg
Wave-equation minimum, 14 eV inner: 0.5032 deg
Wave-equation minimum, 5 eV inner: 0.5032 deg
Rough inner potential: 14 eV
Glancing angle inside crystal: 1.833 deg
Phase if inside angle were used: 3.644 pi
Edge zone 2d/tan(theta_0): 64.4 nm
Length lambda/sin^2(theta_0): 128.9 nm
Terrace 500 nm, crude minimum: 0.5041 deg
  intensity left there (flat = 1): 0.0041
  Fresnel width: 2.23 nm
Terrace 100 nm, crude minimum: 0.5432 deg
  intensity left there (flat = 1): 0.0954
  Fresnel width: 1.00 nm
Rough rms beam divergence: 0.10 mrad
Intensity left by divergence (flat = 1): 3.20e-04
Coherence length along surface: 1802 nm
Rough thermal expansion coefficient: 6.0e-06 1/K
Room and growth temperature: 300, 850 K
Out-of-phase angle at growth temperature: 0.5015 deg
Assumed extra phase, unlike terraces: 0.3 rad
Out-of-phase angle with extra phase: 0.4551 deg
Rough Earth field: 50 microtesla
Gun-to-sample flight path: 0.3 m
Bend of beam, field across path: 2.07 deg
OK
```
